# Fröhlich strengths of two-mode alloys from the inverse dielectric function, part 2

The problem is how strongly an electron couples to each of the two longitudinal polar modes of In$_{0.53}$Ga$_{0.47}$As, InAs-like (1) and GaAs-like (2). SI units are used, permittivities are relative, the electron has charge $-e$, and fields vary as $e^{-i\omega t}$. The crystal is treated as isotropic and undamped.

Polar oscillator $j$ has scaled displacement $Q_j$, transverse (TO) frequency $\omega_{Tj}$ and coupling constant $s_j$ to the field. The permittivity is $\varepsilon_\infty$ above the phonon frequencies and $\varepsilon_s$ at zero frequency:

$$\varepsilon(\omega)=\varepsilon_\infty+\sum_j\frac{s_j^2}{\omega_{Tj}^2-\omega^2},\qquad
\varepsilon_s=\varepsilon(0)=\varepsilon_\infty+\sum_j\frac{s_j^2}{\omega_{Tj}^2}. \tag{1}$$

Its zeros are the longitudinal (LO) frequencies $\omega_{Li}$:

$$\omega_{T1}<\omega_{L1}<\omega_{T2}<\omega_{L2}. \tag{2}$$

$$\varepsilon(\omega)=\varepsilon_\infty\frac{(\omega_{L1}^2-\omega^2)(\omega_{L2}^2-\omega^2)}{(\omega_{T1}^2-\omega^2)(\omega_{T2}^2-\omega^2)}. \tag{3}$$

In a longitudinal wave $\ddot Q=-KQ$, with $K_{jl}=\omega_{Tj}^2\delta_{jl}+s_js_l/\varepsilon_\infty$; "no cross coupling" means deleting its off-diagonal elements. Its normalized eigenvectors $e_i$, with components $e_{ji}$ and eigenvalues $\omega_i^2=\omega_{Li}^2$, obey, with $p_i=\sum_js_je_{ji}$,

$$(\omega_i^2-\omega_{Tj}^2)\,e_{ji}=\frac{s_jp_i}{\varepsilon_\infty}. \tag{5}$$

$M_i(q)$ is the amplitude for an electron to absorb a phonon of mode $i$ and wavevector $q$ in volume $V$, and $A_i$ is the dimensionless Fröhlich strength:

$$|M_i(q)|^2=\frac{e^2\hbar\omega_{Li}}{2\varepsilon_0Vq^2}A_i,\qquad A_i=\frac{p_i^2}{\varepsilon_\infty^2\omega_{Li}^2}. \tag{6}$$

In the example the TO energies are 28.0 and 31.7 meV, the LO energies 28.9 and 33.7 meV, $\varepsilon_\infty=11.6$, $\varepsilon_s=13.97$, $s_1^2=945.8$ and $s_2^2=1165.5$ meV$^2$, and the band mass is $m=0.043\,m_0$. The first derivation, from the eigenvectors, gave $A_1=2.98\times10^{-3}$ and $A_2=11.62\times10^{-3}$. Golden-rule emission and absorption by a 60 meV electron at 300 K total 7.15 ps$^{-1}$. The polaron constants $\alpha_i$ give the energy shift $-\sum_i\alpha_i\hbar\omega_{Li}$ of an electron at rest at zero temperature.

The relation between $M_i$ and $\varepsilon$ is now derived again, without oscillator coordinates or eigenvectors.

**A test charge in the crystal.** Place in the crystal a weak external charge density $\rho_0e^{i\mathbf q\cdot\mathbf r-i\omega t}$ plus its complex conjugate. Poisson's equation gives the potential amplitude $\rho_0/(\varepsilon_0q^2\varepsilon(\omega))$. If the ions could not move, it would be $\rho_0/(\varepsilon_0q^2\varepsilon_\infty)$. The lattice therefore contributes

$$\phi_{\rm lat}=\frac{\rho_0}{\varepsilon_0q^2}\left[\frac1{\varepsilon(\omega)}-\frac1{\varepsilon_\infty}\right]. \tag{10}$$

The same quantity can be computed from the phonons. Assume that the lattice potential is linear in the operators of independent harmonic modes,

$$\hat\phi=\sum_{\mathbf q,i}\left(\phi_{i\mathbf q}\,a_{i\mathbf q}e^{i\mathbf q\cdot\mathbf r}+\phi_{i\mathbf q}^*\,a_{i\mathbf q}^\dagger e^{-i\mathbf q\cdot\mathbf r}\right),$$

with unknown amplitudes $\phi_{i\mathbf q}$. An electron has energy $-e\hat\phi$, so $|M_i|^2=e^2|\phi_{i\mathbf q}|^2$. The test charge has energy $\int\rho\hat\phi\,d^3r$. Its part varying as $e^{-i\omega t}$ keeps only terms whose spatial phases cancel:

$$V\rho_0e^{-i\omega t}\sum_i\left(\phi_{i\mathbf q}^*\,a_{i\mathbf q}^\dagger+\phi_{i,-\mathbf q}\,a_{i,-\mathbf q}\right).$$

The Heisenberg equation $i\hbar\dot a=[a,H]$, with $[a,a^\dagger]=1$, gives for the driven averages

$$\hbar\omega\langle a_{i\mathbf q}\rangle=\hbar\omega_{Li}\langle a_{i\mathbf q}\rangle+V\rho_0\phi_{i\mathbf q}^*e^{-i\omega t},$$

$$\hbar\omega\langle a_{i,-\mathbf q}^\dagger\rangle=-\hbar\omega_{Li}\langle a_{i,-\mathbf q}^\dagger\rangle-V\rho_0\phi_{i,-\mathbf q}e^{-i\omega t}.$$

The signs in the second line come from $[a^\dagger,a^\dagger a]=-a^\dagger$ and $[a^\dagger,a]=-1$. Solve both equations, and insert the averages in the part of $\hat\phi$ that varies as $e^{i\mathbf q\cdot\mathbf r}$. Isotropy makes $|\phi_{i,-\mathbf q}|=|\phi_{i\mathbf q}|$, so the lattice potential has amplitude

$$\phi_{\rm lat}=\frac{V\rho_0}{\hbar}\sum_i|\phi_{i\mathbf q}|^2\left[\frac1{\omega-\omega_{Li}}-\frac1{\omega+\omega_{Li}}\right]
=-\frac{V\rho_0}{\hbar}\sum_i\frac{2\omega_{Li}|\phi_{i\mathbf q}|^2}{\omega_{Li}^2-\omega^2}. \tag{11}$$

Equate (10) and (11), and replace $|\phi_{i\mathbf q}|^2$ by $|M_i|^2/e^2$:

$$\frac1{\varepsilon(\omega)}=\frac1{\varepsilon_\infty}-\sum_i\frac{A_i\omega_{Li}^2}{\omega_{Li}^2-\omega^2},\qquad
A_i=\frac{2\varepsilon_0Vq^2|M_i|^2}{e^2\hbar\omega_{Li}}. \tag{12}$$

Solving the second relation for $|M_i|^2$ returns (6). Near $\omega_{Li}$ the mode's term becomes $A_i\omega_{Li}^2/[(\omega-\omega_{Li})(\omega+\omega_{Li})]$, so its residue is $A_i\omega_{Li}/2$. The numerical residues are 0.0431 and 0.1958 meV. Setting $\omega=0$ in (12) gives $\sum_iA_i=1/\varepsilon_\infty-1/\varepsilon_s$ at once. The sum rule says that the phonons together supply the whole difference between static screening and screening by a rigid lattice.

**Strengths from four frequencies.** By (3), $1/\varepsilon$ is a ratio of polynomials in $\omega^2$. Multiplying (12) by $\omega_{Li}^2-\omega^2$ and letting $\omega\to\omega_{Li}$ leaves $-A_i\omega_{Li}^2$ on the right. The same operation on the inverse of (3) gives the left side, and

$$A_1=\frac{(\omega_{L1}^2-\omega_{T1}^2)(\omega_{T2}^2-\omega_{L1}^2)}{\varepsilon_\infty\omega_{L1}^2(\omega_{L2}^2-\omega_{L1}^2)},\qquad
A_2=\frac{(\omega_{L2}^2-\omega_{T1}^2)(\omega_{L2}^2-\omega_{T2}^2)}{\varepsilon_\infty\omega_{L2}^2(\omega_{L2}^2-\omega_{L1}^2)}. \tag{13}$$

For the example,

$$A_1=\frac{51.21\times169.68}{11.6\times835.21\times300.48}=2.985\times10^{-3},$$

$$A_2=\frac{351.69\times130.80}{11.6\times1135.69\times300.48}=11.621\times10^{-3}.$$

They add to $14.606\times10^{-3}$, which equals $1/\varepsilon_\infty-1/\varepsilon_s$ to the digits given. The lower mode has 20% of the sum and the upper mode 80%.

Both strengths are positive when the frequencies interlace as in (2). Frequencies that do not interlace cannot describe this system. TO energies of 28 and 29 meV with LO energies of 30 and 33 meV, for example, make $\omega_{T2}^2-\omega_{L1}^2$ negative, and with it $A_1$, although (12) requires $A_1$ to be the square of an amplitude times positive factors.

The factor $\omega_{L1}^2-\omega_{T1}^2$ makes $A_1$ sensitive to a small splitting. Raising the lower LO energy by 0.1 meV, with the other three energies and $\varepsilon_\infty$ fixed, changes $A_1$ to $3.25\times10^{-3}$, an increase of 9%. $A_2$ rises by 2%.

**When the modes may be treated one at a time.** Suppose $\omega_{T2}$ is far above $\omega_{L1}$. Near the lower mode the upper oscillator then responds statically, and the lower mode sees the background $\varepsilon_b=\varepsilon_\infty+s_2^2/\omega_{T2}^2$. Near the upper mode the lower oscillator hardly responds, and the background is $\varepsilon_\infty$. The sum rule for a single mode, applied twice, gives

$$A_1\to\frac1{\varepsilon_b}-\frac1{\varepsilon_s},\qquad A_2\to\frac1{\varepsilon_\infty}-\frac1{\varepsilon_b}.$$

These expressions add to the correct total for any frequencies, so the total cannot reveal whether the division is right. Here $\omega_{T2}^2=1005$ meV$^2$ is close to $\omega_{L1}^2=835$ meV$^2$, and the limit does not apply. It would give $6.77\times10^{-3}$ and $7.84\times10^{-3}$: the lower strength is 2.3 times too large and the upper one 33% too small, relative to (13).

Another approximation treats each TO–LO pair as a separate one-mode crystal. For one mode (3) gives $\varepsilon_s/\varepsilon_\infty=\omega_L^2/\omega_T^2$, hence $A=(1-\omega_T^2/\omega_L^2)/\varepsilon_\infty$. With $r_i=\omega_{Ti}^2/\omega_{Li}^2$, the sum of two such terms is $(2-r_1-r_2)/\varepsilon_\infty$, whereas the correct sum is $(1-r_1r_2)/\varepsilon_\infty$. The excess is $(1-r_1)(1-r_2)/\varepsilon_\infty$, which is positive. In the example the sum becomes $15.21\times10^{-3}$, 4% too large.

For the 60 meV electron at 300 K, the total scattering rate reveals little of the division. It is 7.15 ps$^{-1}$ with the correct strengths, 7.32 ps$^{-1}$ with the one-at-a-time values, and 7.02 ps$^{-1}$ if one phonon at 33.7 meV carries the whole sum. The division matters when the modes act separately. In the golden rule, an electron between 28.9 and 33.7 meV can emit only the lower phonon. Its emission rate is proportional to $A_1$, and so carries the full factor of 2.3.

**Damping.** Let both oscillators have the same friction coefficient $\gamma$. Then $\omega^2$ is replaced by $\omega^2+i\gamma\omega$ throughout (1), and therefore throughout (12). Each mode contributes $-A_i\chi_i$ to $1/\varepsilon$, with $\chi_i=\omega_{Li}^2/(\omega_{Li}^2-\omega^2-i\gamma\omega)$. This function has no poles in the upper half plane and falls as $\omega^{-2}$. Closing the contour of $\chi_i/\omega$ there, with the pole at the origin counted by half, gives $\int_{-\infty}^{\infty}d\omega\,{\rm Im}\chi_i/\omega=\pi\chi_i(0)=\pi$. The integrand is even, so

$$\frac2\pi\int_0^\infty\frac{d\omega}{\omega}\,{\rm Im}\left[-\frac1{\varepsilon(\omega)}\right]=\sum_iA_i .$$

The total survives, but the tails of the two lines overlap. For $\gamma=0.8$ meV, cutting the integral at the upper TO energy assigns $3.745\times10^{-3}$ to the lower part and $10.861\times10^{-3}$ to the upper. These differ from the undamped strengths by $+25\%$ and $-7\%$. The coefficients $A_i$ themselves are unchanged in this model; the cut assigns tails to the wrong line.

**Free carriers.** A density $n$ of collisionless carriers obeys $m\ddot r=-eE$, which adds $-\omega_p^2/\omega^2$ to $\varepsilon$, with $\omega_p^2=ne^2/(\varepsilon_0m)$. This is an oscillator of zero TO frequency, so the same method gives three modes. Since $\varepsilon$ now diverges at $\omega=0$, their strengths add to $1/\varepsilon_\infty=86.2\times10^{-3}$. At $10^{16}$ cm$^{-3}$ the phonon-like strengths are $3.08\times10^{-3}$ and $12.18\times10^{-3}$, 3% and 5% above the carrier-free values. The plasma energy $\hbar\omega_p/\sqrt{\varepsilon_\infty}$ reaches the upper LO energy at $4.1\times10^{17}$ cm$^{-3}$. The mixing matters well below that density: at $10^{17}$ cm$^{-3}$ the phonon-like strengths are already $4.0\times10^{-3}$ and $18.9\times10^{-3}$, 35% and 63% above the carrier-free values. All these strengths with carriers are for long wavelengths and a parabolic band with the band-edge mass. A nonparabolic band with a Kane parameter of 1.3 eV$^{-1}$ lowers the plasma frequency: at 300 K the increases at $10^{17}$ cm$^{-3}$ become 29% and 51%, and the plasma energy reaches the upper LO energy at $5.0\times10^{17}$ cm$^{-3}$.

**The model beside a real channel.** In$_{0.53}$Ga$_{0.47}$As serves as a transistor channel, and the parameters used here are rough typical values for it. Two omissions are serious for a channel in operation: confinement and carriers. The model describes a bulk crystal, whereas a channel may be only about 10 nm thick. In a parabolic band, hard walls a distance $d=10$ nm apart would put the lowest electron level at $\hbar^2\pi^2/(2md^2)=87$ meV above the band edge. Finite barriers and nonparabolicity lower this level, but the confinement energy remains comparable with the 60 meV kinetic energy used here. The bulk scattering rates therefore do not apply to so thin a layer. The carrier density can be of order $10^{18}$ cm$^{-3}$. At that density the long-wavelength formula gives coupled modes at 27.4, 31.0 and 55.0 meV, with strengths $1.6$, $1.5$ and $83.1$ in units of $10^{-3}$. These values use the band-edge mass; with a Kane parameter of 1.3 eV$^{-1}$ at 300 K the modes move to 27.1, 30.8 and 49.7 meV, with strengths $3.2$, $2.4$ and $80.6$. The carrier-free pair is then no guide to the coupling at long wavelengths. The formula requires carriers to move much less than a wavelength during one period. At this density that condition fails throughout the range of phonon wavevectors used in scattering, 0.06 to 0.59 nm$^{-1}$, so the formula does not give the coupling there. At 300 K thermal motion breaks the condition at lower densities as well: at $10^{16}$ cm$^{-3}$ and the smallest of these wavevectors, a carrier at the rms speed moves 0.73 of a wavelength in one period of the lower LO mode. The increases quoted above for $10^{16}$ and $10^{17}$ cm$^{-3}$ therefore do not apply to scattering either. This density also exceeds the effective density of states, $2.2\times10^{17}$ cm$^{-3}$, so occupied final states would restrict scattering. The remaining estimates hold for bulk material at low carrier density:

- The phonon wavevectors lie far above that of light, 0.0006 nm$^{-1}$, and far below the zone boundary, 10.7 nm$^{-1}$, as assumed.
- A nonparabolic band with a Kane parameter of 1.3 eV$^{-1}$ and the matching wavefunction overlap lowers the total rate by 2%, at fixed electron energy and band-edge mass. This is a cancellation: the emission rates of the lower and upper mode fall by 4% and 6%, and both absorption rates rise by 7%.
- The broadening $\hbar W$ belonging to the total rate $W$ is 4.7 meV for the 60 meV electron, so the golden-rule rates are leading-order estimates. For electrons between 28 and 33.5 meV it is 1.4 to 1.8 meV, about a third of the 4.8 meV between the LO energies, and the sharp emission thresholds of the model would be smeared on that scale.

**What each derivation assumes.** Both derivations assume harmonic, undamped modes in an isotropic crystal, wavevectors between those of light and the zone boundary, and electrons of the crystal that follow the phonon field instantaneously through $\varepsilon_\infty$. Both describe the coupling through the macroscopic electric potential and leave out short-range deformation of the bands.

The first derivation also assumes a definite mechanical model: two oscillators with known $\omega_{Tj}$ and $s_j$, and an energy quadratic in their coordinates. In return it gives the pattern of motion in the TO normal coordinates $Q_j$, and so explains why the lower mode is weak. Positivity follows because $A_i$ is a squared projection, while the sum rule requires the inversion of $K$.

The second derivation needs no pattern of motion. It assumes that the lattice potential is linear in independent phonon operators, that the test charge and the electron feel the same potential, and that $\varepsilon(\omega)$ is known. Positivity and the sum rule then follow directly from (12). A permittivity known only as a function of frequency is sufficient to find the strengths, and through $s_j$ and (5) it also fixes the pattern in the coordinates $Q_j$. Neither derivation tells which atoms move, because oscillators with different mechanical coupling can share the same $\varepsilon(\omega)$. The numerical output below lists the values for the example.

## Calculated quantities

```
Pairs: InAs-like, GaAs-like; strengths A in units of 1e-3
TO energies: 28.0, 31.7 meV
LO energies: 28.9, 33.7 meV
eps_inf: 11.6
mass: 0.043 m0
temperature: 300 K
electron energy: 60 meV
TO strengths s^2: 945.8, 1165.5 meV^2
static steps s^2/T^2: 1.206, 1.160
eps_static: 13.966
A from residues: 2.985, 11.621 1e-3
A from eigenvectors: 2.985, 11.621 1e-3
sum of A: 14.606 1e-3
1/eps_inf - 1/eps_static: 14.606 1e-3
share of sum: 20.4, 79.6 %
ratio A(GaAs-like)/A(InAs-like): 3.89
residues of 1/eps at LO: 0.0431, 0.1958 meV
lower LO: s_j e_j of the two oscillators: 29.16, -10.85 meV
upper LO: s_j e_j of the two oscillators: 9.77, 32.37 meV
no cross coupling: LO energies: 29.42, 33.25 meV
no cross coupling: A: 8.121, 7.836 1e-3
sequential shortcut: A: 6.769, 7.836 1e-3
isolated-pair shortcut: A: 5.286, 9.929 1e-3
isolated-pair shortcut: sum: 15.214 1e-3
polaron constants alpha: 0.0134, 0.0484
sum of alpha: 0.0618
alpha, one phonon at upper LO: 0.0609
polaron shift: -2.020 meV
phonon occupations: 0.486, 0.373
emission rates: 1.104, 4.063 1/ps
absorption rates: 0.462, 1.523 1/ps
total rate: 7.151 1/ps
total rate, sequential shortcut: 7.317 1/ps
total rate, one phonon at upper LO: 7.020 1/ps
Neglected effects
Kane parameter: 1.3 1/eV
total rate, Kane band and overlap: 7.001 1/ps
damping: 0.8 meV
damped loss weights split at upper TO: 3.745, 10.861 1e-3
damped loss weights, sum: 14.606 1e-3
1e16 cm^-3: coupled energies: 4.78, 28.92, 33.76 meV
1e16 cm^-3: A: 70.950, 3.076, 12.180 1e-3
1e18 cm^-3: coupled energies: 27.36, 31.01, 55.00 meV
1e18 cm^-3: A: 1.613, 1.501, 83.093 1e-3
1/eps_inf (sum of A with carriers): 86.207 1e-3
density with plasmon at upper LO: 4.11e+17 cm^-3
band density of states Nc: 2.24e+17 cm^-3
collision broadening hbar*W: 4.71 meV
phonon wavevectors, min and max: 0.0565, 0.5854 1/nm
light wavevector at upper LO: 0.000638 1/nm
Debye wavevector at 1e16 cm^-3: 0.0224 1/nm
lattice constant: 0.587 nm
zone boundary 2 pi/a: 10.70 1/nm
A if lower LO is 0.1 meV higher: 3.249, 11.849 1e-3
```
